# Fourth-order Numerov solution of the radial equation on an exponential grid: verification in Python

```python
# Result under test: on the grid r = a*(exp(b*x)-1), 0 <= x <= 1, the radial
# function u = sqrt(dr/dx)*y obeys y'' = g*y without a first derivative, and
# Numerov integration with node counting and matching gives hydrogen-like
# eigenvalues whose error is
#   (hbar^2/2m) * h^4/240 * integral(y * d^6y/dx^6 dx),  u normalized.
# Symbols: Z nuclear charge, n and l quantum numbers, E energy, h step in x,
# T = h^2*g/12, w = (1-T)*y. Lengths in bohr, energies in hartree
# (hbar = m = e = 1). Nonrelativistic, fixed point nucleus.
import math
from collections import namedtuple
import numpy as np
import sympy as sp
import mpmath as mp
from numpy.polynomial import Polynomial
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import genlaguerre

Grid = namedtuple("Grid", "a b h N r rp")


def make_grid(a, r_max, N):
    b = math.log(1.0 + r_max / a)
    x = np.arange(N + 1) / N
    r = a * np.expm1(b * x)
    return Grid(a, b, 1.0 / N, N, r, b * (r + a))


def numerov_T(E, Z, l, grid):
    T = np.zeros(grid.N + 1)
    r, rp = grid.r[1:], grid.rp[1:]
    g = rp**2 * (l * (l + 1) / r**2 - 2 * Z / r - 2 * E) + grid.b**2 / 4
    T[1:] = grid.h**2 * g / 12
    return T


def series_u(E, Z, l, r, terms=9):
    """Regular solution near the origin, normalized as r**(l+1)."""
    c = [1.0]
    for k in range(1, terms):
        before = c[k - 2] if k > 1 else 0.0
        c.append((-2 * Z * c[k - 1] - 2 * E * before) / (k * (k + 2 * l + 1)))
    return r**(l + 1) * sum(ck * r**k for k, ck in enumerate(c))


def outward(E, Z, l, grid, faulty_origin=False):
    T = numerov_T(E, Z, l, grid)
    assert np.all(T[3:] < 1.0), "step too coarse for this trial energy"
    K = (12 * T / (1 - T)).tolist()
    y = [series_u(E, Z, l, grid.r[j]) / math.sqrt(grid.rp[j]) for j in (1, 2)]
    w = [0.0, float((1 - T[1]) * y[0])]
    if not faulty_origin:
        w.append(float((1 - T[2]) * y[1]))
    for j in range(len(w) - 1, grid.N):
        w.append((2 + K[j]) * w[j] - w[j - 1])
    return T, K, np.array(w)


def count_nodes(w):
    positive = w[1:] > 0
    return int(np.count_nonzero(positive[1:] != positive[:-1]))


def match(E, Z, l, grid, faulty_origin=False, m=None):
    """Node count, mismatch D at point m, and dD/dE from the norm sum."""
    T, K, w = outward(E, Z, l, grid, faulty_origin)
    N = grid.N
    if m is None:
        allowed = np.flatnonzero(T[1:N] < 0) + 1
        m = int(allowed[-1]) if len(allowed) else N // 2
        m = min(max(m, 4), N - 4)
    v = [0.0] * (N + 1)
    v[N - 1] = 1e-30
    for j in range(N - 1, m, -1):
        v[j - 1] = (2 + K[j]) * v[j] - v[j + 1]
    v = np.array(v)
    full = np.concatenate((w[:m] / w[m], v[m:] / v[m]))
    D = full[m - 1] + full[m + 1] - 2 - K[m]
    y = full / (1 - T)
    slope = grid.h**2 * np.sum(2 * grid.rp**2 * y**2)
    return count_nodes(w), D, slope, m


def solve(n, l, Z, grid, faulty_origin=False):
    target = n - l - 1
    # the lowest trial energy keeps T below 1 at the outer end of the grid
    lo = max(-0.55 * Z**2, -5.0 / (grid.h * grid.rp[-1])**2)
    hi = 0.0
    lo_nodes = count_nodes(outward(lo, Z, l, grid, faulty_origin)[2])
    hi_nodes = count_nodes(outward(hi, Z, l, grid, faulty_origin)[2])
    assert lo_nodes <= target < hi_nodes, "level not bracketed"
    E, history = 0.5 * (lo + hi), []
    for _ in range(200):
        nodes, D, slope, m = match(E, Z, l, grid, faulty_origin)
        if nodes > target:
            hi, hi_nodes = E, nodes
        else:
            lo, lo_nodes = E, nodes
        if lo_nodes == target and hi_nodes == target + 1:
            step = -D / slope
            if abs(step) < 1e-10 * abs(E):
                history.append((E, nodes, "Newton", step))
                return E + step, history
            if lo < E + step < hi:
                history.append((E, nodes, "Newton", step))
                E += step
                continue
        new_E = 0.5 * (lo + hi)
        history.append((E, nodes, "bisection", new_E - E))
        E = new_E
    raise RuntimeError("no convergence")


def predicted_error(n, l, Z, grid):
    """Leading error from the analytic wavefunction and its 6th derivative."""
    kappa = Z / n
    lag = np.array(genlaguerre(n - l - 1, 2 * l + 1).coef[::-1], dtype=float)
    lag = lag * (2 * kappa)**np.arange(len(lag))
    p0 = Polynomial(np.concatenate((np.zeros(l + 1), lag)))
    shifted = Polynomial([grid.a, 1.0])
    p6 = p0
    for _ in range(6):
        p6 = grid.b * (shifted * p6.deriv() - 0.5 * p6 - kappa * shifted * p6)
    end = 27.0 * n / Z
    norm = quad(lambda r: p0(r)**2 * math.exp(-2 * kappa * r), 0, end,
                limit=400, epsabs=0, epsrel=1e-9)[0]
    integral = quad(lambda r: p0(r) * p6(r) * math.exp(-2 * kappa * r)
                    / (grid.b * (r + grid.a))**2, 0, end,
                    limit=400, epsabs=1e-10 * norm, epsrel=1e-9)[0]
    return grid.h**4 / 480 * integral / norm


# The transformation, for an arbitrary function u(r)
rs, as_, bs = sp.symbols("r a b", positive=True)
uf = sp.Function("u")(rs)
jac = bs * (rs + as_)
ys = uf / sp.sqrt(jac)
second = jac * sp.diff(jac * sp.diff(ys, rs), rs)
claimed = jac**2 * sp.diff(uf, rs, 2) / sp.sqrt(jac) + bs**2 / 4 * ys
assert sp.simplify(second - claimed) == 0

Z = 12
a = 1.0 / Z
hartree_eV = physical_constants["Hartree energy in eV"][0]
print(f"Mg11+ nuclear charge Z = {Z}")
print(f"grid parameter a = {a:.6f} bohr")
for n in (1, 2, 3):
    gr = make_grid(a, 27.0 * n / Z, 400)
    print(f"n={n}: r_max = {gr.r[-1]:.4f} bohr, b = {gr.b:.6f},"
          f" first spacing (N=400) = {gr.r[1]:.3e} bohr")

# Node counts between known levels
grid3 = make_grid(a, 81.0 / Z, 400)
for l in (0, 1, 2):
    for n in range(max(1, l), 4):
        E_between = -Z**2 / (2 * (n + 0.5)**2)
        found = count_nodes(outward(E_between, Z, l, grid3)[2])
        assert found == n - l, (n, l, found)

# Newton slope against a finite difference of the mismatch, off the root
E_test = -1.02 * Z**2 / 8
grid2 = make_grid(a, 54.0 / Z, 400)
_, _, slope, m = match(E_test, Z, 0, grid2)
d = 1e-4 * abs(E_test)
slope_fd = (match(E_test + d, Z, 0, grid2, m=m)[1]
            - match(E_test - d, Z, 0, grid2, m=m)[1]) / (2 * d)
assert abs(slope / slope_fd - 1) < 1e-5, (slope, slope_fd)
print(f"dD/dE: norm sum {slope:.8f}, difference {slope_fd:.8f} per hartree")

# Complete search for one level
_, history = solve(3, 0, Z, grid3)
print("search for 3s, N=400 (energies in hartree):")
for i, (E, nodes, kind, step) in enumerate(history, 1):
    print(f" {i}: E={E:.9f} nodes={nodes} {kind} step={step:.3e}")

# Fourth-order convergence and its coefficient
print("errors E_numerical - E_exact in hartree, N=100, 200, 400:")
for n, l in ((1, 0), (2, 0), (2, 1), (3, 0), (3, 1), (3, 2)):
    exact = -Z**2 / (2 * n**2)
    errors = []
    for N in (100, 200, 400):
        grid = make_grid(a, 27.0 * n / Z, N)
        energy = solve(n, l, Z, grid)[0]
        errors.append(energy - exact)
    order = math.log2(abs(errors[1] / errors[2]))
    predicted = predicted_error(n, l, Z, grid)
    name = f"{n}{'spd'[l]}"
    print(f" {name}: E(N=400) = {energy:.10f}, exact = {exact:.10f}")
    print(f"   errors {errors[0]:.3e} {errors[1]:.3e} {errors[2]:.3e}")
    print(f"   order {order:.3f}, predicted error (N=400) {predicted:.3e}")
    assert abs(order - 4) < 0.15, (name, order)
    assert abs(errors[2] / predicted - 1) < 0.03, (name, errors[2], predicted)
    if n == 1:
        print(f"   1s energy = {energy * hartree_eV:.4f} eV")

# The same error law for another charge and another grid shape
other = make_grid(0.5, 54.0, 400)
other_error = solve(2, 0, 1, other)[0] + 0.125
other_predicted = predicted_error(2, 0, 1, other)
assert abs(other_error / other_predicted - 1) < 0.03
print(f"Z=1, a=0.5 bohr, 2s, N=400: error {other_error:.3e},"
      f" predicted {other_predicted:.3e} hartree")

# Dropping the finite second derivative at the origin: second order only
print("1s with w_0 = 0 at the origin (errors in hartree):")
faulty = {}
for N in (400, 1600, 3200):
    grid = make_grid(a, 27.0 / Z, N)
    faulty[N] = solve(1, 0, Z, grid, faulty_origin=True)[0] + Z**2 / 2
    law = Z**4 * (grid.a * grid.b * grid.h)**2 / 3
    print(f" N={N}: error {faulty[N]:.4e}, leading law {law:.4e}")
faulty_order = math.log2(abs(faulty[1600] / faulty[3200]))
print(f" order {faulty_order:.3f}")
assert abs(faulty_order - 2) < 0.1
assert abs(faulty[3200] / law - 1) < 0.05

# Partial wave at a reference energy that is not an eigenvalue
E_ref = -50.0
k_ref = math.sqrt(-2 * E_ref)
wave_errors = []
for N in (50, 100, 200):
    grid = make_grid(a, 27.0 / Z, N)
    T, _, w = outward(E_ref, Z, 0, grid)
    u = np.sqrt(grid.rp) * w / (1 - T)
    picks = np.arange(1, 26) * (N // 50)
    reference = np.array([
        float(r * mp.exp(-k_ref * r)
              * mp.hyp1f1(1 - Z / k_ref, 2, 2 * k_ref * r))
        for r in grid.r[picks]])
    wave_errors.append(np.max(np.abs(u[picks] - reference))
                       / np.max(np.abs(reference)))
wave_order = math.log2(wave_errors[1] / wave_errors[2])
print(f"s partial wave at E = {E_ref:.1f} hartree,"
      f" r up to {grid.r[picks[-1]]:.4f} bohr")
print(" largest error / largest |u|, N=50, 100, 200: "
      + " ".join(f"{err:.3e}" for err in wave_errors))
print(f" order {wave_order:.3f}")
assert abs(wave_order - 4) < 0.2

print("verified")
```

Output:

```
Mg11+ nuclear charge Z = 12
grid parameter a = 0.083333 bohr
n=1: r_max = 2.2500 bohr, b = 3.332205, first spacing (N=400) = 6.971e-04 bohr
n=2: r_max = 4.5000 bohr, b = 4.007333, first spacing (N=400) = 8.391e-04 bohr
n=3: r_max = 6.7500 bohr, b = 4.406719, first spacing (N=400) = 9.231e-04 bohr
dD/dE: norm sum 0.01032337, difference 0.01032337 per hartree
search for 3s, N=400 (energies in hartree):
 1: E=-39.600000000 nodes=1 bisection step=1.980e+01
 2: E=-19.800000000 nodes=1 bisection step=9.900e+00
 3: E=-9.900000000 nodes=2 bisection step=4.950e+00
 4: E=-4.950000000 nodes=3 bisection step=-2.475e+00
 5: E=-7.425000000 nodes=3 Newton step=-2.727e-01
 6: E=-7.697741287 nodes=3 Newton step=-2.413e-01
 7: E=-7.939000091 nodes=3 Newton step=-5.917e-02
 8: E=-7.998171810 nodes=3 Newton step=-1.827e-03
 9: E=-7.999998543 nodes=3 Newton step=-1.496e-06
 10: E=-8.000000039 nodes=3 Newton step=-1.040e-12
errors E_numerical - E_exact in hartree, N=100, 200, 400:
 1s: E(N=400) = -72.0000000100, exact = -72.0000000000
   errors -2.552e-06 -1.601e-07 -1.002e-08
   order 3.999, predicted error (N=400) -1.002e-08
   1s energy = -1959.2198 eV
 2s: E(N=400) = -18.0000000251, exact = -18.0000000000
   errors -6.426e-06 -4.013e-07 -2.507e-08
   order 4.000, predicted error (N=400) -2.507e-08
 2p: E(N=400) = -18.0000000071, exact = -18.0000000000
   errors -1.818e-06 -1.136e-07 -7.097e-09
   order 4.000, predicted error (N=400) -7.097e-09
 3s: E(N=400) = -8.0000000386, exact = -8.0000000000
   errors -9.902e-06 -6.182e-07 -3.863e-08
   order 4.000, predicted error (N=400) -3.863e-08
 3p: E(N=400) = -8.0000000191, exact = -8.0000000000
   errors -4.891e-06 -3.054e-07 -1.909e-08
   order 4.000, predicted error (N=400) -1.908e-08
 3d: E(N=400) = -8.0000000041, exact = -8.0000000000
   errors -1.063e-06 -6.636e-08 -4.147e-09
   order 4.000, predicted error (N=400) -4.146e-09
Z=1, a=0.5 bohr, 2s, N=400: error -2.017e-10, predicted -2.017e-10 hartree
1s with w_0 = 0 at the origin (errors in hartree):
 N=400: error 3.3030e-03, leading law 3.3311e-03
 N=1600: error 2.0776e-04, leading law 2.0819e-04
 N=3200: error 5.1994e-05, leading law 5.2048e-05
 order 1.998
s partial wave at E = -50.0 hartree, r up to 0.3576 bohr
 largest error / largest |u|, N=50, 100, 200: 2.384e-05 1.498e-06 9.370e-08
 order 3.998
verified
```
